**Clustering law for dielectric breakdown: gamma average, slope and projection**

The program tests the failed fraction F = 1 − (1 + x/α)^(−α), where x = (t/τ)^β is the mean number of breakdown paths at time t, τ is the time at which x = 1, and 1/α is the relative variance of the path density between devices. It asserts that this formula, the variance of the path count, the local Weibull slope and the power-law tail agree with numerical integration over the gamma density. A simulation built from cells, columns and devices is asserted to follow the clustering law and both area rules, and to depart from the Poisson-Weibull law. The program also asserts that a gamma-distributed trap density, with three traps per path, gives a clearly different survival at high percentiles. For a low-k insulator with rough typical parameters, the spacing spread, cut at four standard deviations and acting only through the field, gives α = 1.30. With this α, the slope of the clustering law falls from 1.50 at 1 ppm to 0.41 at 99 % failed, while the spacing mixture itself still has a slope of 0.93 at 99 %. A straight line through the 10 % and 90 % points of the clustering law makes the projected product time too short by a factor of 11; for the spacing mixture, the tabulated times give a factor of about 3.5. The output also sizes neglected effects: a β proportional to spacing shortens the product time by 24 % if each device keeps its τ, and the choice of field law changes the lifetime gain from stress to use about 800-fold.

## Numerical check

```python
# Clustering law for dielectric breakdown.
# Result under test: if the number of breakdown paths in a device is Poisson
# with mean G*x, x = (t/tau)**beta, and G is gamma distributed with mean 1 and
# shape alpha, then the failed fraction is F = 1 - (1 + x/alpha)**(-alpha).
# With H = -ln(1-F), the Weibull slope d ln(H)/d ln(t) is
# beta*(1-exp(-y))/y with y = H/alpha: beta at low F, falling to 0 at high F.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, gammaln, logsumexp, xlogy


def gamma_average(f, shape):
    """Average of f(g) over the density g**(shape-1) exp(-g)/Gamma(shape)."""
    opts = dict(epsabs=1e-14, epsrel=1e-11, limit=300)
    near = quad(lambda g: f(g) * np.exp(-g), 0, 1, weight='alg',
                wvar=(shape - 1, 0), **opts)[0]
    far = quad(lambda g: f(g) * g**(shape - 1) * np.exp(-g), 1, np.inf, **opts)[0]
    return (near + far) / gamma(shape)


def failed_by_quadrature(x, shape):
    return gamma_average(lambda g: -np.expm1(-x * g / shape), shape)


def survival_by_quadrature(x, shape):
    return gamma_average(lambda g: np.exp(-x * g / shape), shape)


def failed(x, shape):
    return -np.expm1(-shape * np.log1p(x / shape))


def mean_paths_at(F, shape):
    """Inverse of the clustering law: x at failed fraction F."""
    return shape * np.expm1(-np.log1p(-F) / shape)


def slope_at(F, shape, beta):
    y = -np.log1p(-F) / shape
    return beta * (-np.expm1(-y)) / y


# ---------- example inputs: rough typical low-k insulator between copper lines
beta = 1.5
tau = 100.0            # h, time at which the mean path number is 1
spacing = 30.0         # nm
spacing_sd = 1.0       # nm, device to device
V_stress, V_use = 10.5, 1.0     # V
field_acc = 4.0        # cm/MV, -d ln(lifetime)/d(field)
E_stress = 10 * V_stress / spacing   # MV/cm (1 V/nm = 10 MV/cm)
E_use = 10 * V_use / spacing

# spacing distribution: normal, cut at four standard deviations
nodes, gl_weights = np.polynomial.legendre.leggauss(400)
z = 4 * nodes
weights = gl_weights * np.exp(-z**2 / 2)
weights /= weights.sum()
s = spacing + spacing_sd * z


def path_factor(voltage, law):
    """Path density relative to nominal spacing, from the field alone."""
    E, E0 = 10 * voltage / s, 10 * voltage / spacing
    if law == 'linear':
        return np.exp(beta * field_acc * (E - E0))
    kappa = 2 * field_acc * np.sqrt(E_stress)  # same local slope at stress
    return np.exp(beta * kappa * (np.sqrt(E) - np.sqrt(E0)))


def shape_from(g):
    mean = weights @ g
    return 1 / (weights @ (g / mean - 1)**2)


g_stress = path_factor(V_stress, 'linear')
g_mean = weights @ g_stress
G = g_stress / g_mean
alpha = shape_from(g_stress)

# ---------- gamma average, against quadrature
worst = 0.0
for shape in (0.5, alpha, 5.0):
    for x in (1e-6, 1e-2, 1.0, 30.0):
        worst = max(worst, abs(failed_by_quadrature(x, shape) / failed(x, shape) - 1))
assert worst < 1e-6
assert abs(failed(2.0, 1e7) - (1 - np.exp(-2.0))) < 1e-6   # Weibull limit

# ---------- distribution of the path count: mean x, variance x + x^2/alpha
x_count = 2.0
k = np.arange(150)
prob = np.array([gamma_average(
    lambda g, n=n: np.exp(xlogy(n, x_count * g / alpha) - x_count * g / alpha
                          - gammaln(n + 1)), alpha) for n in k])
count_mean = prob @ k
count_var = prob @ (k - count_mean)**2
assert abs(prob.sum() - 1) < 1e-7
assert abs(count_mean - x_count) < 1e-6
assert abs(count_var - (x_count + x_count**2 / alpha)) < 1e-5

# ---------- slope, against finite differences of the quadrature result
step = 1e-3
for shape in (0.5, alpha, 5.0):
    previous = beta
    for x in (1e-3, 0.1, 1.0, 10.0, 50.0):
        W = [np.log(-np.log1p(-failed_by_quadrature(x * np.exp(sign * beta * step), shape)))
             for sign in (1, -1)]
        numeric = (W[0] - W[1]) / (2 * step)
        assert abs(numeric - slope_at(failed(x, shape), shape, beta)) < 1e-5
        assert numeric < previous
        previous = numeric
assert abs(slope_at(0.01, alpha, beta) / beta - (1 - 0.01 / (2 * alpha))) < 1e-4

# ---------- high end: power-law survival and slope alpha*beta/H
x_far = 1e4
S_far = [survival_by_quadrature(x_far * np.exp(sign * beta * step), alpha)
         for sign in (1, 0, -1)]
tail_power = (np.log(S_far[0]) - np.log(S_far[2])) / (2 * step)
assert abs(tail_power + alpha * beta) < 1e-3
assert abs(S_far[1] / (x_far / alpha)**(-alpha) - 1) < 1e-3
far_slope = (np.log(-np.log(S_far[0])) - np.log(-np.log(S_far[2]))) / (2 * step)
assert abs(far_slope * (-np.log(S_far[1])) / (alpha * beta) - 1) < 1e-3

# ---------- simulation from cells: path = column of n_cells defective cells
rng = np.random.default_rng(7)
n_cells, m_cell, sites = 3, 0.5, 100.0
assert n_cells * m_cell == beta     # the cell model is set up for this beta


def simulate(devices, mean_sites):
    """First-path times in units of the cell time t0; one G per device."""
    counts = rng.poisson(mean_sites * rng.gamma(alpha, 1 / alpha, devices))
    latest = rng.random(counts.sum())
    for _ in range(n_cells - 1):
        np.maximum(latest, rng.random(latest.size), out=latest)
    starts = np.cumsum(counts) - counts
    first = np.full(devices, np.inf)
    filled = counts > 0
    first[filled] = np.minimum.reduceat(latest, starts[filled])**(1 / m_cell)
    return first


def distance(times, law):
    """Largest gap between the simulated and the predicted failed fraction."""
    ordered = np.sort(times)
    ordered = ordered[np.isfinite(ordered)]
    rank = np.arange(1, ordered.size + 1) / times.size
    predicted = law(ordered**beta)
    return max(np.abs(rank - predicted).max(),
               np.abs(rank - 1 / times.size - predicted).max())


single = simulate(20000, sites)
gap_cluster = distance(single, lambda u: failed(sites * u, alpha))
gap_poisson = distance(single, lambda u: -np.expm1(-sites * u))
assert gap_cluster < 2.2 / np.sqrt(20000)
assert gap_poisson > 0.05
grouped = single.reshape(-1, 4).min(axis=1)      # four independent parts
common = simulate(5000, 4 * sites)               # four parts sharing one G
gap_grouped = distance(grouped, lambda u: failed(4 * sites * u, 4 * alpha))
gap_common = distance(common, lambda u: failed(4 * sites * u, alpha))
assert gap_grouped < 2.2 / np.sqrt(5000)
assert gap_common < 2.2 / np.sqrt(5000)
assert distance(common, lambda u: failed(4 * sites * u, 4 * alpha)) > 0.05

# ---------- gamma-distributed trap density does not give the clustering law
trap_shape = 8.0
cube_mean = gamma_average(lambda g: g**3, trap_shape)
cube_var = gamma_average(lambda g: (g**3 / cube_mean - 1)**2, trap_shape)
S_trap = gamma_average(lambda g: np.exp(-30 * g**3 / cube_mean), trap_shape)
S_match = 1 - failed(30.0, 1 / cube_var)
F_trap_low = gamma_average(lambda g: -np.expm1(-1e-5 * g**3 / cube_mean), trap_shape)
assert abs(F_trap_low / 1e-5 - 1) < 1e-4
assert S_match > 2 * S_trap


# ---------- actual spacing mixture in place of the gamma law
def mixture_H(x):
    if x < 1:
        return -np.log1p(weights @ np.expm1(-G * x))
    return -logsumexp(-G * x, b=weights)


def mixture_slope(x):
    h = 1e-4
    return beta * (np.log(mixture_H(x * np.exp(h))) - np.log(mixture_H(x * np.exp(-h)))) / (2 * h)


def mixture_x(F):
    return np.exp(brentq(lambda q: np.log(mixture_H(np.exp(q)) / -np.log1p(-F)), -20, 8))


F_small = -np.expm1(-mixture_H(1e-3))
assert abs((1e-3 - F_small) / (0.5e-6) - (1 + 1 / alpha)) < 1e-2
x_grid = np.logspace(-3, 4, 141)
mix_slopes = np.array([mixture_slope(x) for x in x_grid])
assert mix_slopes.max() < beta
i_min = mix_slopes.argmin()
assert mix_slopes[-1] > 0.95 * beta > mix_slopes[i_min]   # slope returns to beta

# ---------- percentile table
fractions = (1e-6, 0.01, 0.1, 0.5, 0.9, 0.99)
table = []
for F in fractions:
    x = mean_paths_at(F, alpha)
    assert abs(failed_by_quadrature(x, alpha) / F - 1) < 1e-6
    xm = mixture_x(F)
    table.append((F, tau * x**(1 / beta), tau * (-np.log1p(-F))**(1 / beta),
                  tau * xm**(1 / beta), slope_at(F, alpha, beta), mixture_slope(xm)))
F_one_percent = brentq(lambda F: slope_at(F, alpha, beta) - 0.99 * beta, 1e-6, 0.9)
F_half = brentq(lambda F: slope_at(F, alpha, beta) - 0.5 * beta, 1e-6, 1 - 1e-9)

# ---------- projection to the product
ratio, target = 100, 1e-4


def product_time(F, shape):
    return tau * (mean_paths_at(F, shape) / ratio)**(1 / beta)


t_common, t_indep = product_time(target, alpha), product_time(target, ratio * alpha)
t_common50, t_indep50 = product_time(0.5, alpha), product_time(0.5, ratio * alpha)
assert abs(t_common / t_indep - 1) < 1e-3
t10, t90 = table[2][1], table[4][1]
W10, W90 = np.log(-np.log(0.9)), np.log(-np.log(0.1))
beta_line = (W90 - W10) / np.log(t90 / t10)
W_target = np.log(-np.log1p(-target) / ratio)
t_line = t10 * np.exp((W_target - W10) / beta_line)
assert beta_line < beta and t_line < t_common

# ---------- neglected effects
beta_i = beta * s / spacing
tau_i = tau * g_mean**(1 / beta) * np.exp(-field_acc * (10 * V_stress / s - E_stress))


def paths_varied(t):
    return weights @ (t / tau_i)**beta_i


paths_ratio = paths_varied(t_common) / (t_common / tau)**beta
slope_varied = (weights @ (beta_i * (t_common / tau_i)**beta_i)) / paths_varied(t_common)
t_varied = brentq(lambda t: paths_varied(t) / (t_common / tau)**beta - 1,
                  t_common / 100, t_common * 10)
assert slope_varied < beta
T, E_act, T_sd = 125 + constants.zero_Celsius, 0.8, 1.0
kT2 = constants.k / constants.e * T**2
spread_T = beta * E_act * T_sd / kT2
log_g = np.log(g_stress)
spread_s = np.sqrt(weights @ (log_g - weights @ log_g)**2)
alpha_use = shape_from(path_factor(V_use, 'linear'))
alpha_use_root = shape_from(path_factor(V_use, 'root'))
assert alpha_use > alpha and alpha_use_root > alpha
acc_linear = np.exp(field_acc * (E_stress - E_use))
acc_root = np.exp(2 * field_acc * (E_stress - np.sqrt(E_stress * E_use)))

# ---------- output
print(f"beta = {beta}, tau = {tau:.0f} h, T = {T:.2f} K")
print(f"spacing = {spacing:.0f} nm, spread = {spacing_sd:.1f} nm")
print(f"stress {V_stress} V: field = {E_stress:.2f} MV/cm")
print(f"use {V_use} V: field = {E_use:.3f} MV/cm")
print(f"field acceleration = {field_acc:.1f} cm/MV")
print(f"shape alpha from spacing spread = {alpha:.3f}")
print(f"alpha*beta (tail power) = {alpha*beta:.3f}; quadrature {-tail_power:.3f}")
print(f"gamma average, worst relative error = {worst:.1e}")
print(f"path count at x = {x_count:.0f}: mean {count_mean:.4f}, variance {count_var:.4f}")
print(f"simulation, 20000 devices: gap to clustering law = {gap_cluster:.4f}")
print(f"same simulation: gap to Poisson-Weibull law = {gap_poisson:.4f}")
print(f"4x area, independent parts: gap = {gap_grouped:.4f}")
print(f"4x area, common factor: gap = {gap_common:.4f}")
print(f"gamma traps (shape {trap_shape:.0f}, 3 per path), x = 30:")
print(f"  survival {S_trap:.4f}; clustering law of same variance {S_match:.4f}")
print("F | t cluster, t Weibull, t spacing mix (h) | slopes cluster, mix")
for F, tc, tw, tm, sc, sm in table:
    print(f"{F:.6g} | {tc:.4g}, {tw:.4g}, {tm:.4g} | {sc:.4f}, {sm:.4f}")
print(f"slope 1 % below beta at F = {F_one_percent:.4f}")
print(f"slope half of beta at F = {F_half:.4f}")
print(f"spacing mix: smallest slope {mix_slopes[i_min]:.3f} at 1-F = {np.exp(-mixture_H(x_grid[i_min])):.1e}")
print(f"spacing mix: slope at x = 1e4 is {mix_slopes[-1]:.3f}")
print(f"product: {ratio} x line length, target F = {target:.0e}")
print(f"  time, common factor = {t_common:.5f} h = {t_common*3600:.2f} s")
print(f"  time, independent parts = {t_indep:.5f} h")
print(f"  median, common factor = {t_common50:.3f} h")
print(f"  median, independent parts = {t_indep50:.3f} h")
print(f"line through 10 % and 90 %: slope = {beta_line:.4f}")
print(f"  its product time = {t_line:.3e} h")
print(f"  too short by a factor {t_common/t_line:.2f}")
print("beta proportional to spacing, tau of each device kept, at the product time:")
print(f"  path number x {paths_ratio:.3f}, slope = {slope_varied:.4f}")
print(f"  product time x {t_varied/t_common:.3f}")
print(f"spread of ln(path density): spacing {spread_s:.3f}")
print(f"  temperature ({T_sd:.0f} K, {E_act} eV) {spread_T:.3f}")
print(f"alpha at use: linear law {alpha_use:.0f}, root law {alpha_use_root:.1f}")
print(f"lifetime gain, nominal: linear {acc_linear:.2e}, root {acc_root:.2e}")
print(f"  root/linear = {acc_root/acc_linear:.0f}")
print("verified")
```

Printed output:

```
beta = 1.5, tau = 100 h, T = 398.15 K
spacing = 30 nm, spread = 1.0 nm
stress 10.5 V: field = 3.50 MV/cm
use 1.0 V: field = 0.333 MV/cm
field acceleration = 4.0 cm/MV
shape alpha from spacing spread = 1.304
alpha*beta (tail power) = 1.956; quadrature 1.956
gamma average, worst relative error = 3.3e-16
path count at x = 2: mean 2.0000, variance 5.0672
simulation, 20000 devices: gap to clustering law = 0.0052
same simulation: gap to Poisson-Weibull law = 0.1641
4x area, independent parts: gap = 0.0133
4x area, common factor: gap = 0.0075
gamma traps (shape 8, 3 per path), x = 30:
  survival 0.0143; clustering law of same variance 0.0665
F | t cluster, t Weibull, t spacing mix (h) | slopes cluster, mix
1e-06 | 0.01, 0.01, 0.01 | 1.5000, 1.5000
0.01 | 4.669, 4.657, 4.669 | 1.4942, 1.4943
0.1 | 22.92, 22.31, 22.89 | 1.4410, 1.4469
0.5 | 94.24, 78.32, 90.16 | 1.1635, 1.2736
0.9 | 341.8, 174.4, 251.2 | 0.7042, 1.0656
0.99 | 1232, 276.8, 503.9 | 0.4123, 0.9286
slope 1 % below beta at F = 0.0259
slope half of beta at F = 0.8749
spacing mix: smallest slope 0.791 at 1-F = 5.5e-06
spacing mix: slope at x = 1e4 is 1.468
product: 100 x line length, target F = 1e-04
  time, common factor = 0.01000 h = 36.00 s
  time, independent parts = 0.01000 h
  median, common factor = 4.374 h
  median, independent parts = 3.642 h
line through 10 % and 90 %: slope = 1.1415
  its product time = 9.121e-04 h
  too short by a factor 10.96
beta proportional to spacing, tau of each device kept, at the product time:
  path number x 1.491, slope = 1.4419
  product time x 0.758
spread of ln(path density): spacing 0.703
  temperature (1 K, 0.8 eV) 0.088
alpha at use: linear law 220, root law 20.2
lifetime gain, nominal: linear 3.17e+05, root 2.56e+08
  root/linear = 806
verified
```
